Dyakonov-Perel Spin Relaxation and the Persistent Spin Helix, part 2

A cold two-dimensional electron gas carries a weak spin polarization. We ask how spin-orbit coupling and scattering make it decay, and whether some spatial pattern escapes decay. With x and y the cubic axes in the plane, z its normal and k = p/ħ, the Hamiltonian of one electron is

H = p²/2m + α(k_yσ_x − k_xσ_y) + β(k_xσ_x − k_yσ_y) + V(r).

Here m is the effective mass, α the Rashba and β the linear Dresselhaus coefficient, and σ the Pauli matrices. The disorder potential V does not act on spin. Units are Gaussian. Spins precess as dS/dt = Ω×S, with

Ω(k) = (2/ħ)(αk_y + βk_x, −αk_x − βk_y, 0).

Let S_θ be the spin part of the distribution at the Fermi circle, k = k_F, for direction of motion θ and velocity v = ħk/m. In a pattern exp(iq·r) it obeys

∂S_θ/∂t = Ω×S_θ − i v·q S_θ + ∫(dθ′/2π) W(θ − θ′)(S_θ′ − S_θ).

W is the rate of scattering through a given angle, and collisions relax a first harmonic of θ at the rate 1/τ₁. For isotropic scattering W = 1/τ and τ₁ = τ. A small conversion between spin and charge has been dropped. With ⟨ ⟩ the average over θ, S̄ = ⟨S_θ⟩, and Ωτ₁ and vqτ₁ small,

L = Ω× − i v·q,

dS̄/dt = τ₁⟨L²⟩S̄.

For uniform polarization (q = 0) this is motional narrowing. The components along n = (1, −1, 0)/√2, e₊ = (1, 1, 0)/√2 and z decay at the rates

Γ_n = τ₁⟨Ω₊²⟩ = 2k²τ₁(α − β)²/ħ²,

Γ₊ = τ₁⟨Ω_n²⟩ = 2k²τ₁(α + β)²/ħ²,

Γ_z = τ₁⟨Ω_n² + Ω₊²⟩ = Γ_n + Γ₊.

The example has m = 0.07 m_e (m_e is the free-electron mass), density 4×10¹¹ cm⁻², α = 1 meV nm and isotropic scattering with τ = 0.2 ps. Then k_F = 0.1585 nm⁻¹, v = 262.2 nm/ps and D = 6874 nm²/ps.

## Second half: equal couplings and the spin helix

The spin-orbit coupling is (ħ/2)Ω·σ, and the right-handed axes are n = (1, −1, 0)/√2, e₊ = (1, 1, 0)/√2 and z. Coordinates, momenta and velocities along e₊ and n carry the labels + and −, while σ_n and σ₊ are the spin matrices along n and e₊. Since k = mv/ħ, the components of Ω found above are

Ω_n = Q_s v₊,   Ω₊ = −Q_d v₋,

Q_s = 2m(α + β)/ħ²,   Q_d = 2m(α − β)/ħ².

A pattern exp(iq·r) obeys dS̄/dt = τ₁⟨(Ω× − i v·q)²⟩S̄ when precession and flight are both short on the scale of τ₁, and D = v²τ₁/2 is the diffusion constant.

Let the couplings be equal, α = β. Then Q_d = 0, and every electron precesses about the same axis n, with

dS/dt = Q v₊ n×S,   Q = 4mα/ħ².

The angle turned in any time interval is Q∫v₊dt = QΔx₊. It depends on the displacement along e₊ and on nothing else: not on the speed, the path, or the number of collisions. Prepare the spins in the pattern

S(r) = e₊ cos Qx₊ + z sin Qx₊.

Because n×e₊ = z and n×z = −e₊, this is the vector e₊ rotated about n by the angle Qx₊. An electron that moves from one place to another arrives with its spin turned by just the angle that separates the pattern at the two places. The pattern is therefore stationary. This is the persistent spin helix.

A uniform polarization along z has no such protection. Electrons that meet at one point have come from different x₊ and have turned through different angles. For diffusive motion Δx₊ has a Gaussian distribution of variance 2Dt, so the average of cos(QΔx₊) is exp(−DQ²t). This is the earlier rate for equal couplings, since

DQ² = (v²τ₁/2)(4mα/ħ²)² = 8α²k²τ₁/ħ² = Γ_z.

In the example Q = 0.003675 nm⁻¹, or 3.675×10⁴ cm⁻¹, and the period 2π/Q is 1710 nm. The uniform polarization decays at the rate 6874 × 0.003675² ps⁻¹ = 0.0928 ps⁻¹, a lifetime of 10.8 ps. The uniform component along n is not relaxed, because it lies along the axis of every rotation.

So far the electron has been a classical particle with a definite path. The symmetry behind the helix is exact in quantum mechanics. With α = β the spin terms combine to

α(k_x + k_y)σ_x − α(k_x + k_y)σ_y = α(k_x + k_y)(σ_x − σ_y) = 2αk₊σ_n,

where each of the two brackets supplied a factor √2. To absorb this term into a square, expand

(p₊ + ħQσ_n/2)²/2m = p₊²/2m + ħQp₊σ_n/2m + ħ²Q²/8m,

using σ_n² = 1. The middle term must equal 2αp₊σ_n/ħ, which requires Q = 4mα/ħ² once more. The last term is then 2mα²/ħ², and

H = (p₊ + ħQσ_n/2)²/2m + p₋²/2m + V(r) − 2mα²/ħ².

Now define a rotation of the spin about n by an angle that grows with position,

U = exp(−iQx₊σ_n/2).

Letting p₊ = −iħ∂/∂x₊ act on Uψ gives p₊U = U(p₊ − ħQσ_n/2). Hence U†(p₊ + ħQσ_n/2)U = p₊, while U commutes with p₋ and with V. It follows that

H = U H₀ U† − 2mα²/ħ²,   H₀ = p²/2m + V(r).

Apart from a constant, H is a Hamiltonian without spin-orbit coupling, seen in a twisted spin frame. All three Pauli matrices commute with H₀, so the three operators UσU† commute with H. To find them, write A₊ = Uσ₊U† and A_z = Uσ_zU†, and let φ = Qx₊. The right-handed axes imply [σ_n, σ₊] = 2iσ_z and [σ_n, σ_z] = −2iσ₊. Differentiation gives

dA₊/dφ = −(i/2)U[σ_n, σ₊]U† = A_z,

dA_z/dφ = −(i/2)U[σ_n, σ_z]U† = −A₊.

With A₊ = σ₊ and A_z = σ_z at φ = 0, the solution is

A₊ = σ₊ cos Qx₊ + σ_z sin Qx₊,

A_z = σ_z cos Qx₊ − σ₊ sin Qx₊.

The third operator is σ_n itself, which commutes with U. A unitary transformation preserves commutators, so σ_n, A₊ and A_z obey the same algebra as the Pauli matrices. This is the SU(2) symmetry.

For many electrons, use the product of the rotations U of all electrons. The Coulomb repulsion depends on positions alone and commutes with this product. The interacting Hamiltonian is thus also a spin-independent Hamiltonian in a twisted frame, shifted by −2mα²/ħ² per electron. The three generators are

J_i = ½ Σ_j A_i(j),   with A_n = σ_n.

Operators of different electrons commute, so the J_i obey [J_n, J₊] = iJ_z and its cyclic partners, and each commutes with the Hamiltonian. A symbolic evaluation for two electrons, with an arbitrary function of both positions as potential, gives zero for the commutators that involve σ_n and A_z; the third then vanishes because A₊ follows from the commutator of these two. J₊ and J_z are the amplitudes, in its two phases, of a spin pattern that turns about n in the sense of the helix, with wave vector Q. They are conserved, whatever the disorder and the repulsion. A pattern that turns in the opposite sense is not protected. A grating of S_z alone, proportional to cos Qx₊, is an equal sum of the two senses, and only half of its amplitude survives. A helix confined to a limited region still spreads, because its envelope diffuses as spin does without spin-orbit coupling.

The energy bands show the same fact for V = 0. For spin s = ±1 along n, completing the square gives

ε_s(k) = (ħ²/2m)[(k₊ + sQ/2)² + k₋²] − 2mα²/ħ².

These are two identical paraboloids displaced from each other by Q, so that

ε₋(k) = ε₊(k − Qe₊).

A helix is a coherent superposition of such partners. They have equal energies, and no relative phase develops between them.

Time-reversal symmetry already makes the levels of one electron in a disordered box doubly degenerate for any α and β, so degeneracy by itself would prove little. A sharper test compares the levels with those of the same box without spin-orbit coupling. In units with ħ = m = 1, take a periodic box of side 2π and α + β = 1, so that Q = 2 and U is itself periodic. Equal couplings then shift the ten lowest pairs by −2mα²/ħ² to within 5×10⁻¹¹. With unequal couplings of the same sum, the shifts differ among themselves by up to 0.27. The expectation value of A_z stays constant to 10⁻⁹ in the first case, and varies by 0.12 in the second.

The boundary conditions have to respect the twist. Hard walls do so for any size, because U does not move the zeros of a wave function. On a ring of circumference L along e₊, the operators A₊ and A_z are single-valued only if QL is a multiple of 2π. For an odd multiple U changes sign around the ring, but it does so for both spins, and the symmetry survives.

Equality of the couplings matters because it leaves one spin matrix in the Hamiltonian. In general the spin-orbit term is that of a vector potential with the components

𝒜₊ = ħQ_sσ_n/2,   𝒜₋ = −ħQ_dσ₊/2,

as one sees from (ħ/2)(Ω_nσ_n + Ω₊σ₊) = v₊𝒜₊ + v₋𝒜₋. If a position-dependent spin rotation could remove both, p₊ + 𝒜₊ and p₋ + 𝒜₋ would be transforms of p₊ and p₋ and would commute. Their commutator is

[𝒜₊, 𝒜₋] = −(ħ²/4)Q_sQ_d·2iσ_z = −(2im²/ħ²)(α² − β²)σ_z.

It vanishes only for α² = β². The case β = −α has Q_s = 0 and Q_d = 4mα/ħ². The helix then runs along the other diagonal, and its spins turn about e₊.

Several additions break the symmetry. The cubic part of the Dresselhaus coupling is proportional to k_xk_y(k_yσ_x − k_xσ_y). For motion with k_y = −k_x it is proportional to σ_x + σ_y, and so it rotates spins about e₊ even where the linear terms vanish. Magnetic impurities and spin-orbit scattering act on spin directly and do not commute with U in general. If α fluctuates in space while β is constant, the couplings cannot be equal everywhere. A magnetic field normal to the plane acts in two ways. Its orbital part only adds (e/c) times the vector potential to p, which U leaves alone, but its Zeeman energy is proportional to σ_z, which does not commute with σ_n.

The kinetic equation must agree with the exact result, and for equal couplings with isotropic scattering it can be solved without assuming short precession angles. Take q along e₊ and the complex vector s = e₊ − iz. The helix is the real part of s exp(iQx₊), and n×s = z + ie₊ = is. Insert S_θ = g(θ)s exp(λt):

λg = i(Q − q)v₊g + (⟨g⟩ − g)/τ.

If q = Q and g is constant, every term on the right vanishes, so λ = 0. This holds for any Ωτ, and for any angular dependence of the scattering, since collisions do nothing to a constant g. The equation was tested at a largest precession angle of 3 per scattering time, with anisotropic scattering, and is satisfied to rounding error. The conversion between spin and charge, dropped earlier, is also absent here: it is proportional to Ω(q)·S, and for q along e₊ the vector Ω(q) lies along n, perpendicular to the spins of the helix.

For other q, put a = 1 + λτ and b = vτ(q − Q), and measure the angle θ from e₊. Solving for g and averaging gives the condition

1 = ⟨1/(a + ib cos θ)⟩ = ⟨a/(a² + b²cos²θ)⟩,

where the imaginary part has dropped out because it changes sign with cos θ. With t = tan θ the average becomes

(1/π)∫dt a/(a² + b² + a²t²) = 1/√(a² + b²),

the integral running over all real t, with a > 0. Hence a² = 1 − b², and the decay rate −λ is

Γ(q) = [1 − √(1 − v²τ²(q − Q)²)]/τ,

as long as vτ|q − Q| < 1. Close to Q this becomes D(q − Q)²: diffusion with its origin moved from zero to Q. For uniform spin, q = 0, the product vτQ is the largest precession angle per scattering time, 0.193 in the example. The rate is (1 − √(1 − 0.1927²))/0.2 ps⁻¹ = 0.0937 ps⁻¹, which is 1 per cent above the narrowing value.

A real sample will miss the condition α = β by some amount, and the helix then has a finite life. Take q along e₊ and use the diffusive equation. Since ⟨v₊v₋⟩ = 0 and τ₁⟨v₊²⟩ = τ₁⟨v₋²⟩ = D,

τ₁⟨L²⟩ = D[(Q_s n× − iq)² + Q_d²(e₊×)²].

In the plane of e₊ and z the square of n× is −1. The square of e₊× gives zero on e₊ and −1 on z. The decay matrix, with the sign reversed and D divided out, is therefore

q² + Q_s² + 2iqQ_s n× + Q_d² (on z only).

Its diagonal elements are q² + Q_s² and q² + Q_s² + Q_d², and its off-diagonal elements have magnitude 2qQ_s. The smaller eigenvalue is

Γ/D = q² + Q_s² + Q_d²/2 − √(Q_d⁴/4 + 4q²Q_s²).

Setting its derivative with respect to q² to zero gives √(Q_d⁴/4 + 4q²Q_s²) = 2Q_s². It follows that

q² = Q_s² − Q_d⁴/(16Q_s²),

Γ_min = D[Q_d²/2 − Q_d⁴/(16Q_s²)].

Among wave vectors along e₊ this is a minimum, because minus the square root is a convex function of q². It exists for |Q_d| < 2|Q_s|. For |Q_d| > |Q_s| the helix along the other diagonal, with Q_s and Q_d exchanged, lives longer. The leading term DQ_d²/2 is half the rate Γ_n = DQ_d² of uniform spin along n. The residual rotation about e₊ relaxes the z component of the helix but not the e₊ component, and the helix has equal shares of the two.

With β = 0.8α, Q_s is 0.9 and Q_d is 0.1 of the value Q for equal couplings. The best wave vector is 0.00331 nm⁻¹. The leading term gives 6874 × (0.0003675)²/2 ps⁻¹ = 4.64×10⁻⁴ ps⁻¹, and with the small correction the lifetime is 2160 ps. Diagonalizing the kinetic equation without the diffusive approximation gives 2170 ps. The difference, below 1 per cent, is no larger than the terms of relative order (Ωτ)² that the diffusive formula leaves out. Uniform polarizations in the same gas live for 1080 ps along n and for about 13 ps along e₊ and z. With linear spin-orbit coupling alone, a mismatch of 20 per cent between the couplings thus leaves the helix with a life more than a hundred times that of a uniform polarization along the normal. The cubic Dresselhaus term is left out of these numbers, and it is not negligible: a coefficient of 11 meV nm³, of the size found in GaAs and with the sign that reduces β, would bring the 2170 ps down to about 1000 ps. It limits the life of the helix even when the linear couplings are equal. Part of it acts as a change of β, so when the linear couplings differ it can shorten or lengthen that life. The numerical output below lists the remaining values.

Values computed for the example and the checks

```
mass = 0.07 m_e
density = 4.0e+11 cm^-2
alpha = 1.00 meV nm = 1.6022e-22 erg cm
scattering time tau = 0.20 ps
Fermi wave number = 0.1585 nm^-1
Fermi velocity = 262.2 nm/ps
Fermi energy = 13.68 meV
alpha k_F / E_F = 0.0116
k_F times mean free path = 8.31
diffusion constant D = 6874 nm^2/ps
pure Rashba: Omega = 0.4817 ps^-1
  tau 0.1 ps: Omega tau 0.0482, z lifetime 43.10 ps (quadratic 43.00 ps)
  tau 0.2 ps: Omega tau 0.0963, z lifetime 21.55 ps (quadratic 21.35 ps)
  tau 0.4 ps: Omega tau 0.1927, z lifetime 10.77 ps (quadratic 10.36 ps)
  in-plane lifetime at tau 0.2 ps = 43.10 ps
equal couplings: largest Omega = 0.9634 ps^-1
  largest Omega tau = 0.1927
  uniform z rate, narrowing = 0.09282 ps^-1
  uniform z rate, kinetic = 0.09370 ps^-1
  uniform z lifetime, narrowing = 10.77 ps
  uniform n rate = 0.0 ps^-1
helix Q = 0.003675 nm^-1 = 3.6746e+04 cm^-1
helix period = 1709.9 nm
beta = 0.80 meV nm: best helix q = 0.003307 nm^-1
  helix lifetime, diffusive formula = 2158 ps
  helix lifetime, kinetic operator = 2174 ps
  uniform lifetimes n, plus, z = 1077, 13.30, 13.14 ps
check: rate tensor, largest relative error = 6.2e-05
check: walkers S_z at 10 ps, tau 0.4 ps = 0.3952, theory 0.3967
check: helix residual at Omega tau = 3: 2.3e-16
check: box level error, equal couplings = 4.9e-11 (hbar=m=1)
check: box level offset spread, unequal = 0.2720 (hbar=m=1)
check: helix drift in box, equal = 9.5e-10, unequal = 0.122
```
